# Rayleigh hysteresis in ferroelectrics: field-linear permittivity and cubic loss: a program that tests the result

```python
# Result under test: a ferroelectric with Rayleigh minor branches, cycled
# between -E0 and +E0, has amplitude permittivity eps_i + alpha*E0 and
# dissipates 4*alpha*E0**3/3 per unit volume and cycle.
#
# Symbols (SI):
#   E, D     electric field (V/m) and displacement (C/m^2) along one axis
#   eps_i    initial, reversible permittivity (F/m)
#   alpha    Rayleigh coefficient (F/V), = eps0 * alpha_r, alpha_r in m/V
#   a, b     fields at which a two-state relay switches up and down, b <= a
#   s        width of a Gaussian threshold density (V/m)
# The material is a grid of relays, switched explicitly along the field
# history. The relay density is uniform, except in the test of the limit.
import numpy as np
from scipy.constants import epsilon_0

eps_r_initial = 1000.0
alpha_r = 1.0e-3
frequency = 1.0e3
eps_i = epsilon_0 * eps_r_initial
alpha = epsilon_0 * alpha_r

field_step = 5.0e3
half_cells = 120
thresholds = (np.arange(-half_cells, half_cells) + 0.5) * field_step
a, b = np.meshgrid(thresholds, thresholds, indexing="ij")

# Displacement jump of each relay; cells on the line a = b lie half inside.
cell_share = np.where(a > b, 1.0, np.where(a == b, 0.5, 0.0))
uniform_jump = alpha * field_step**2 * cell_share
depolarized = -np.sign(a + b)


def sweep(state, jump, k_start, k_stop):
    """Move the field in steps; return state, E, D and relay heat."""
    direction = 1 if k_stop > k_start else -1
    fields = [k_start * field_step]
    displacements = [eps_i * fields[0] + 0.5 * np.sum(jump * state)]
    heat = 0.0
    for k in range(k_start + direction, k_stop + direction, direction):
        field = k * field_step
        if direction > 0:
            new_state = np.where(a < field, 1.0, state)
        else:
            new_state = np.where(b > field, -1.0, state)
        switched = 0.5 * np.abs(new_state - state)
        # one full up-and-down cycle of a relay releases jump*(a-b)
        heat += np.sum(jump * switched * 0.5 * (a - b))
        state = new_state
        fields.append(field)
        displacements.append(eps_i * field + 0.5 * np.sum(jump * state))
    return state, np.array(fields), np.array(displacements), heat


def work(fields, displacements):
    """Integral of E dD along a path."""
    middle = 0.5 * (fields[1:] + fields[:-1])
    return np.sum(middle * np.diff(displacements))


def cycle(k0, jump):
    """First curve from the depolarized state, then one full cycle."""
    state, e_first, d_first, _ = sweep(depolarized, jump, 0, k0)
    state, e_fall, d_fall, heat_fall = sweep(state, jump, k0, -k0)
    state, e_rise, d_rise, heat_rise = sweep(state, jump, -k0, k0)
    loss = work(e_fall, d_fall) + work(e_rise, d_rise)
    return dict(e_first=e_first, d_first=d_first, e_fall=e_fall,
                d_fall=d_fall, e_rise=e_rise, d_rise=d_rise,
                loss=loss, heat=heat_fall + heat_rise)


# Amplitude series: linear permittivity and cubic loss
k_values = [20, 40, 60, 80, 100]
amplitudes = np.array(k_values) * field_step
loops = [cycle(k, uniform_jump) for k in k_values]
permittivities = np.array([loop["d_rise"][-1] for loop in loops]) / amplitudes
losses = np.array([loop["loss"] for loop in loops])
heats = np.array([loop["heat"] for loop in loops])
predicted_losses = 4.0 * alpha * amplitudes**3 / 3.0

assert np.allclose(permittivities, eps_i + alpha * amplitudes, rtol=1e-9)
# A grid with m cells across the loop has a relative loss error near 1/m^2.
cells_across = 2.0 * np.array(k_values)
assert np.all(np.abs(losses / predicted_losses - 1) < 1.5 / cells_across**2)
assert np.allclose(losses, heats, rtol=1e-8)
slope_fit, intercept_fit = np.polyfit(amplitudes, permittivities / epsilon_0, 1)
exponent_fit = np.polyfit(np.log(amplitudes), np.log(losses), 1)[0]
assert abs(slope_fit / alpha_r - 1) < 1e-6
assert abs(intercept_fit / eps_r_initial - 1) < 1e-6
assert abs(exponent_fit - 3) < 2e-3

# Shape of the largest loop
E0 = amplitudes[-1]
loop = loops[-1]
D0 = loop["d_rise"][-1]
scale = alpha * E0**2
first_curve = eps_i * loop["e_first"] + alpha * loop["e_first"]**2
assert np.max(np.abs(loop["d_first"] - first_curve)) < 1e-8 * scale
assert abs(loop["d_rise"][-1] - loop["d_fall"][0]) < 1e-8 * scale
for name, sign in (("rise", -1.0), ("fall", 1.0)):
    e, d = loop["e_" + name], loop["d_" + name]
    formula = (eps_i + alpha * E0) * e + sign * 0.5 * alpha * (E0**2 - e**2)
    assert np.max(np.abs(d - formula)) < 1e-8 * scale
remanence = loop["d_fall"][len(loop["d_fall"]) // 2]
assert abs(remanence / (0.5 * alpha * E0**2) - 1) < 1e-8
slope_before = (loop["d_rise"][-1] - loop["d_rise"][-2]) / field_step
slope_after = (loop["d_fall"][0] - loop["d_fall"][1]) / field_step
# finite steps shift both slopes by alpha*field_step/2
assert abs(slope_before / (eps_i + 2 * alpha * E0) - 1) < 5e-3
assert abs(slope_after / eps_i - 1) < 5e-3

# Minor branch after a reversal inside the loop
state, _, _, _ = sweep(depolarized, uniform_jump, 0, 100)
state, _, _, _ = sweep(state, uniform_jump, 100, -40)
_, e_minor, d_minor, _ = sweep(state, uniform_jump, -40, 60)
rise = e_minor - e_minor[0]
branch = eps_i * rise + 0.5 * alpha * rise**2
assert np.max(np.abs(d_minor - d_minor[0] - branch)) < 1e-8 * scale

# After saturation at the top of the threshold range, the first descent, from
# E_max to -E_offset, is not part of the loop. The cycle between -E_offset
# and +E_offset that follows closes, around a displaced centre.
k_offset = 60
E_offset = k_offset * field_step
E_max = half_cells * field_step
saturated = np.ones_like(a)
state, _, _, _ = sweep(saturated, uniform_jump, half_cells, -k_offset)
state, _, d_up, _ = sweep(state, uniform_jump, -k_offset, k_offset)
state, _, d_down, _ = sweep(state, uniform_jump, k_offset, -k_offset)
assert abs(d_down[-1] - d_up[0]) < 1e-8 * scale
offset = 0.5 * (d_up[-1] + d_up[0])
assert abs(offset / (0.5 * alpha * (E_max - E_offset)**2) - 1) < 1e-8
eps_offset_loop = (d_up[-1] - d_up[0]) / (2 * E_offset)
assert abs(eps_offset_loop / (eps_i + alpha * E_offset) - 1) < 1e-8

# Fourier components of D for E = E0 sin(theta), from the simulated loop
n_theta = 40000
theta = (np.arange(n_theta) + 0.5) * 2 * np.pi / n_theta
drive = E0 * np.sin(theta)
d_on_rise = np.interp(drive, loop["e_rise"], loop["d_rise"])
d_on_fall = np.interp(drive, loop["e_fall"][::-1], loop["d_fall"][::-1])
signal = np.where(np.cos(theta) > 0, d_on_rise, d_on_fall)
eps_real = 2 * np.mean(signal * np.sin(theta)) / E0
eps_imag = -2 * np.mean(signal * np.cos(theta)) / E0
third_cos = 2 * np.mean(signal * np.cos(3 * theta))
third_sin = 2 * np.mean(signal * np.sin(3 * theta))
# linear interpolation between field steps limits the accuracy here
assert abs(eps_real / (eps_i + alpha * E0) - 1) < 1e-4
assert abs(eps_imag / (4 * alpha * E0 / (3 * np.pi)) - 1) < 2e-3
assert abs(third_cos / (-4 * alpha * E0**2 / (15 * np.pi)) - 1) < 2e-3
assert abs(third_sin) < 2e-3 * abs(third_cos)
loss_from_eps_imag = np.pi * eps_imag * E0**2
assert abs(loss_from_eps_imag / loop["loss"] - 1) < 2e-3
third_ratio = abs(third_cos) / (eps_imag * E0)

# Limit of validity: Gaussian threshold density
s = 0.5e6
gaussian_jump = uniform_jump * np.exp(-(a**2 + b**2) / (2 * s**2))
ratio_small = cycle(k_values[0], gaussian_jump)["loss"] / losses[0]
ratio_large = cycle(k_values[-1], gaussian_jump)["loss"] / losses[-1]
leading_small = 0.4 * (amplitudes[0] / s)**2
# the next order in (E0/s)^2 changes the deviation by about one per cent
assert abs((1 - ratio_small) / leading_small - 1) < 0.03
assert ratio_large < 0.8

# Worked example
W = predicted_losses[-1]
print("INPUTS")
print(f"initial relative permittivity      {eps_r_initial:.0f}")
print(f"Rayleigh coefficient alpha_r       {alpha_r:.1e} m/V")
print(f"alpha = eps0*alpha_r               {alpha:.4e} F/V")
print(f"field amplitude E0                 {E0/1e6:.2f} MV/m")
print(f"frequency                          {frequency/1e3:.1f} kHz")
print("LOOP AT E0")
print(f"relative permittivity D0/(eps0 E0) {D0/E0/epsilon_0:.1f}")
print(f"tip displacement D0                {D0*1e3:.3f} mC/m^2")
print(f"remanent displacement              {remanence*1e3:.3f} mC/m^2")
print(f"relative slope before reversal     {slope_before/epsilon_0:.1f}")
print(f"relative slope after reversal      {slope_after/epsilon_0:.1f}")
print(f"field step of the relay grid       {field_step/1e3:.1f} kV/m")
print("LOSS PER VOLUME AND CYCLE AT E0")
print(f"formula 4 alpha E0^3/3             {W:.1f} J/m^3")
print(f"area of simulated loop             {loop['loss']:.1f} J/m^3")
print(f"heat summed over relays            {loop['heat']:.1f} J/m^3")
print(f"from imaginary permittivity        {loss_from_eps_imag:.1f} J/m^3")
print(f"mean heating power (formula)       {W*frequency/1e6:.3f} MW/m^3")
print("HARMONICS AT E0")
print(f"relative eps' (simulated)          {eps_real/epsilon_0:.1f}")
print(f"relative eps'' (simulated)         {eps_imag/epsilon_0:.1f}")
print(f"loss tangent                       {eps_imag/eps_real:.4f}")
print(f"third harmonic, cos part           {third_cos*1e3:.4f} mC/m^2")
print(f"third / first quadrature part      {third_ratio:.4f}")
print("AMPLITUDE SERIES (simulated; last column formula)")
print("E0 (MV/m)  rel. permittivity  loss (J/m^3)  formula (J/m^3)")
for row in zip(amplitudes, permittivities, losses, predicted_losses):
    print(f"{row[0]/1e6:8.2f} {row[1]/epsilon_0:14.1f}"
          f" {row[2]:16.2f} {row[3]:14.2f}")
print(f"fitted slope of rel. permittivity  {slope_fit:.4e} m/V")
print(f"fitted zero-field permittivity     {intercept_fit:.1f}")
print(f"fitted exponent of the loss        {exponent_fit:.4f}")
print("LOOP AFTER SATURATION")
print(f"saturating field Em                {E_max/1e6:.2f} MV/m")
print(f"cycling amplitude                  {E_offset/1e6:.2f} MV/m")
print(f"offset of the loop centre          {offset*1e3:.3f} mC/m^2")
print(f"relative permittivity, peak-peak   {eps_offset_loop/epsilon_0:.1f}")
print("GAUSSIAN THRESHOLD DENSITY")
print(f"width s                            {s/1e6:.2f} MV/m")
print(f"loss / uniform loss at {amplitudes[0]/1e6:.2f} MV/m   {ratio_small:.4f}")
print(f"leading-order estimate there       {1-leading_small:.4f}")
print(f"loss / uniform loss at {E0/1e6:.2f} MV/m   {ratio_large:.4f}")
print("all tests passed")
```

Running it gives:

```
INPUTS
initial relative permittivity      1000
Rayleigh coefficient alpha_r       1.0e-03 m/V
alpha = eps0*alpha_r               8.8542e-15 F/V
field amplitude E0                 0.50 MV/m
frequency                          1.0 kHz
LOOP AT E0
relative permittivity D0/(eps0 E0) 1500.0
tip displacement D0                6.641 mC/m^2
remanent displacement              1.107 mC/m^2
relative slope before reversal     1997.5
relative slope after reversal      1002.5
field step of the relay grid       5.0 kV/m
LOSS PER VOLUME AND CYCLE AT E0
formula 4 alpha E0^3/3             1475.7 J/m^3
area of simulated loop             1475.7 J/m^3
heat summed over relays            1475.7 J/m^3
from imaginary permittivity        1475.7 J/m^3
mean heating power (formula)       1.476 MW/m^3
HARMONICS AT E0
relative eps' (simulated)          1500.0
relative eps'' (simulated)         212.2
loss tangent                       0.1415
third harmonic, cos part           -0.1879 mC/m^2
third / first quadrature part      0.2000
AMPLITUDE SERIES (simulated; last column formula)
E0 (MV/m)  rel. permittivity  loss (J/m^3)  formula (J/m^3)
    0.10         1100.0            11.80          11.81
    0.20         1200.0            94.43          94.44
    0.30         1300.0           318.73         318.75
    0.40         1400.0           755.53         755.56
    0.50         1500.0          1475.66        1475.70
fitted slope of rel. permittivity  1.0000e-03 m/V
fitted zero-field permittivity     1000.0
fitted exponent of the loss        3.0004
LOOP AFTER SATURATION
saturating field Em                0.60 MV/m
cycling amplitude                  0.30 MV/m
offset of the loop centre          0.398 mC/m^2
relative permittivity, peak-peak   1300.0
GAUSSIAN THRESHOLD DENSITY
width s                            0.50 MV/m
loss / uniform loss at 0.10 MV/m   0.9842
leading-order estimate there       0.9840
loss / uniform loss at 0.50 MV/m   0.6836
all tests passed
```
